**Domain fractions in a dislocation-relaxed ferroelectric film**

The program examines $f=f_0+2u(T)/\Delta(T)$, where $f$ is the total $a$-domain fraction, $u$ the misfit left by growth relaxation and thermal mismatch, $\Delta$ the tetragonal strain, and $f_0$ the fraction at zero misfit. It asserts that the formula agrees with direct minimization of the elastic and Landau energy over both $a$ populations and the polarization. Further assertions compare the residual misfit with an energy minimum for isolated dislocations (a dense array leaves less), the thermal misfit with a count of lattice columns, and the first ordered state with its predicted onset temperature. For rough PbTiO$_3$ parameters and growth at 920 K, the fraction on buffered silicon is 0.592 at $T_C$ and 0.600 at 298 K. With these parameters and constant expansion coefficients, the two fractions coincide for growth near 917 K when the residual misfit is neglected; a 10% change in $a_{11}$ moves this temperature by about 20 K. In a synthetic series with mobile walls, the fraction at use has correlation 0.969 with misfit at $T_C$ and 0.053 with raw mismatch, which is drawn independently of thermal expansion. The correlation alone therefore does not show that the domains froze at $T_C$.

## Numerical check

```python
# Result under test: in a thick dislocation-relaxed film the equilibrium fraction
# of a domains is f = f0 + 2 u(T)/Delta(T), where u is the misfit left after
# relaxation at growth plus thermal mismatch. It therefore correlates with u(T_C)
# even when domain walls stay mobile below T_C.
# Symbols: P polarization, Q11,Q12 electrostriction, s11,s12 compliances,
# Delta=(Q11-Q12)P^2 tetragonal strain, M biaxial modulus, h film thickness,
# u_g residual misfit at growth, alpha linear thermal expansion.
# SI units internally. Material coefficients are rough typical values for PbTiO3.
import numpy as np
from scipy.constants import zero_Celsius
from scipy.optimize import minimize, minimize_scalar, brentq

a0, T0 = 3.8e5, 479.0 + zero_Celsius
a11, a111 = -7.3e7, 2.6e8
Q11, Q12 = 0.089, -0.026
s11, s12 = 8.0e-12, -2.5e-12
dQ = Q11 - Q12
nu = -s12 / s11
M = 1 / (s11 + s12)
G = 1 / (2 * (s11 - s12))
Tg, Tuse = 920.0, 298.0
h, a_film, alpha_f = 1000e-9, 0.398e-9, 12e-6
substrates = {"MgO": (0.424e-9, 14e-6), "SrTiO3": (0.393e-9, 11e-6),
              "buffered Si": (0.384e-9, 4e-6)}
Ec = 1e7          # rough wall-pinning field, V/m
f0 = -2 * Q12 / dQ


def bulk_energy(p, T):
    return a0 * (T - T0) * p**2 + a11 * p**4 + a111 * p**6


def P_bulk(T):
    a1 = a0 * (T - T0)
    return np.sqrt((-a11 + np.sqrt(a11**2 - 3 * a1 * a111)) / (3 * a111))


def delta(T):
    return dQ * P_bulk(T)**2


def residual(thickness):
    return (a_film * (np.log(thickness / a_film) + 1)
            / (8 * np.pi * (1 + nu) * thickness))


def misfit(T, alpha_s, ug=0.0, Tgrow=Tg):
    return (1 + ug) * np.exp((alpha_f - alpha_s) * (Tgrow - T)) - 1


def fraction(u, T):
    return f0 + 2 * u / delta(T)


# Bulk transition: closed form against equality of the two minimum energies.
TC = T0 + a11**2 / (4 * a111 * a0)
TC_numeric = brentq(lambda T: bulk_energy(P_bulk(T), T), T0, T0 + 17)
assert abs(TC - TC_numeric) < 1e-5

# Residual misfit: minimize strain energy plus two sets of isolated dislocations.
# Screening between lines is left out; in a dense array it makes the residue smaller.
line_energy = G * a_film**2 / (4 * np.pi * (1 - nu)) * (np.log(h / a_film) + 1)
raw_test = 0.03
best = minimize_scalar(lambda x: h * M * (x * 1e-4)**2
                       + 2 * (raw_test - x * 1e-4) / a_film * line_energy,
                       bounds=(0, 100), method="bounded",
                       options={"xatol": 1e-8})
assert abs(best.x * 1e-4 / residual(h) - 1) < 1e-4

# Frozen lattice columns: count them at growth, cool both lattices separately.
data = {}
for name, (b_s, al_s) in substrates.items():
    raw = b_s / a_film - 1
    ug = np.sign(raw) * residual(h)
    columns_s = 10**9
    columns_f = round(columns_s * b_s / (a_film * (1 + ug)))
    for T in (TC, Tuse):
        length = columns_s * b_s * np.exp(al_s * (T - Tg))
        free_cell = a_film * np.exp(alpha_f * (T - Tg))
        counted = length / columns_f / free_cell - 1
        assert abs(counted - misfit(T, al_s, ug)) < 1e-8
    uC, uU = misfit(TC, al_s, ug), misfit(Tuse, al_s, ug)
    data[name] = (raw, ug, uC, uU, fraction(uC, TC), fraction(uU, Tuse))
    for T, u in ((TC, uC), (Tuse, uU)):
        e_a = Q12 * P_bulk(T)**2
        assert e_a < u < e_a + delta(T) / 2


# Strain compatibility: a jump must vanish on every pair of in-wall tangents.
def wall_mismatch(jump, normal):
    tangents = np.linalg.svd(np.array([normal], float))[2][1:]
    return np.max(np.abs(tangents @ jump @ tangents.T))


strain_c, strain_a1, strain_a2 = (np.diag(v) for v in
                                  ([Q12, Q12, Q11], [Q11, Q12, Q12],
                                   [Q12, Q11, Q12]))
assert wall_mismatch(strain_c - strain_a1, [1, 0, 1]) < 1e-12
mix1 = 0.6 * strain_c + 0.4 * strain_a1
mix2 = 0.6 * strain_c + 0.4 * strain_a2
assert wall_mismatch(mix1 - mix2, [1, 1, 0]) < 1e-12
assert wall_mismatch(strain_c - strain_a1, [1, 0, 0]) > 0.01

# Minimize full biaxial energy over separate a1, a2 fractions and polarization.
stiffness = np.linalg.inv(np.array([[s11, s12], [s12, s11]]))


def full_energy(phi1, phi2, p, u, T):
    eta = u - Q12 * p**2 - np.array([phi1, phi2]) * dQ * p**2
    return bulk_energy(p, T) + 0.5 * eta @ stiffness @ eta


options = {"xatol": 1e-9, "fatol": 1e-11, "maxiter": 4000, "maxfev": 4000}
for name in substrates:
    for T, u, expected in ((TC, data[name][2], data[name][4]),
                           (Tuse, data[name][3], data[name][5])):
        res = minimize(lambda x: full_energy(*x, u, T) / 1e6,
                       [0.2, 0.33, P_bulk(T) * 1.03],
                       method="Nelder-Mead", options=options)
        assert abs(res.x[0] + res.x[1] - expected) < 2e-4
        assert abs(res.x[0] - res.x[1]) < 2e-4
        assert abs(res.x[2] - P_bulk(T)) < 1e-4

# If only one a orientation forms, the same energy gives another fraction.
raw_si, ug_si, uC_si, uU_si, fC_si, fU_si = data["buffered Si"]
al_si = substrates["buffered Si"][1]
one = minimize(lambda x: full_energy(x[0], 0, x[1], uU_si, Tuse) / 1e6,
               [0.3, 0.7], method="Nelder-Mead", options=options)
f_one = (1 + nu) * (uU_si - Q12 * one.x[1]**2) / (dQ * one.x[1]**2)
assert abs(one.x[0] - f_one) < 2e-4

# First ferroelectric state on cooling, with the fraction limited to 0..1.
p_grid = np.linspace(0.001, 0.5, 800)


def onset(sign):
    for T in np.arange(Tg, TC, -0.25):
        u = sign * misfit(T, al_si, ug_si)
        f = np.clip(2 * (u - Q12 * p_grid**2) / (dQ * p_grid**2), 0, 1)
        g = (bulk_energy(p_grid, T)
             + M * (u - Q12 * p_grid**2 - f * dQ * p_grid**2 / 2)**2)
        k = np.argmin(g)
        if g[k] < M * u**2 - 1:
            return T, f[k], u
    raise AssertionError("no onset above the bulk transition")


T_tension, f_tension, u_tension = onset(+1)
T_comp, f_comp, u_comp = onset(-1)
assert f_tension == 1 and f_comp == 0
assert abs(T_tension - T0 - M * u_tension * (Q11 + Q12) / a0) < 1
assert abs(T_comp - T0 - 2 * M * u_comp * Q12 / a0) < 1

# Growth temperature at which the fractions at T_C and at use agree.
r = delta(Tuse) / delta(TC)
T_match = (r * TC - Tuse) / (r - 1)
T_match_num = brentq(lambda t: fraction(misfit(Tuse, al_si, 0, t), Tuse)
                     - fraction(misfit(TC, al_si, 0, t), TC), TC + 5, 1500)
assert abs(T_match - T_match_num) < 1

# Common growth temperature and constant expansion coefficients:
# same memory ratio for different substrates.
memory = (Tg - Tuse) / (Tg - TC) / r
for al_s in (4e-6, 8e-6, 11e-6, 14e-6):
    ratio = ((fraction(misfit(Tuse, al_s), Tuse) - f0)
             / (fraction(misfit(TC, al_s), TC) - f0))
    assert abs(ratio / memory - 1) < 0.01

# Synthetic series of mobile-wall films with scattered growth conditions.
rng = np.random.default_rng(4)
n = 3000
raw_s = rng.uniform(-0.06, 0.06, n)
al_s = rng.uniform(4e-6, 14e-6, n)
Tg_s = rng.uniform(870, 970, n)
ug_s = np.sign(raw_s) * residual(rng.uniform(500e-9, 2000e-9, n))
f_s = fraction(misfit(Tuse, al_s, ug_s, Tg_s), Tuse)
corr_C = np.corrcoef(f_s, misfit(TC, al_s, ug_s, Tg_s))[0, 1]
corr_raw = np.corrcoef(f_s, raw_s)[0, 1]
assert corr_C > 0.85 and abs(corr_raw) < 0.2

# Pinning: field needed to hold the T_C fraction all the way to use.
T_path = np.linspace(TC, Tuse, 3000)


def freezing_field(Tgrow):
    fC = fraction(misfit(TC, al_si, ug_si, Tgrow), TC)
    feq = fraction(misfit(T_path, al_si, ug_si, Tgrow), T_path)
    field = M * delta(T_path)**2 * abs(feq - fC) / (2 * P_bulk(T_path))
    k = np.argmax(field)
    return field[k], T_path[k]


E_freeze, T_worst = freezing_field(Tg)
u_worst = misfit(T_worst, al_si, ug_si)


def frozen_energy(p, f):
    return (bulk_energy(p, T_worst)
            + M * (u_worst - Q12 * p**2 - f * dQ * p**2 / 2)**2)


def relaxed(f):
    return minimize_scalar(lambda p: frozen_energy(p, f) / 1e6,
                           bounds=(0.3, 0.9), method="bounded",
                           options={"xatol": 1e-10})


df = 1e-3
force = abs(relaxed(fC_si + df).fun - relaxed(fC_si - df).fun) * 1e6 / (2 * df)
P_frozen = relaxed(fC_si).x
E_relaxed = force / P_frozen
assert abs(E_relaxed / E_freeze - 1) < 0.15


def window(T):
    return 2 * Ec * P_bulk(T) / (M * delta(T)**2)


def cool_with_friction(start):
    f = start
    for T in T_path:
        eq, w = fraction(misfit(T, al_si, ug_si), T), window(T)
        f = min(max(f, eq - w), eq + w)
    return f


f_pin = cool_with_friction(fC_si)
f_pin_a = cool_with_friction(1.0)
assert window(TC) > 3 * window(Tuse)
assert abs(f_pin_a - fU_si) <= window(Tuse) + 1e-9

# Rough estimates of neglected effects. The period formula counts one upright wall
# per period and uses a large elastic factor, so for the stated wall energy
# its periods are several times too short.
wall_energy, shape = 0.05, 0.05


def period_effect(T):
    stiff = M * delta(T)**2
    period = np.sqrt(wall_energy * h / (shape * stiff))
    return period, 2 * np.sqrt(shape * wall_energy * stiff / h) / (stiff / 2)


D_use, df_use = period_effect(Tuse)
D_C, df_C = period_effect(TC)
df_alpha = 2e-6 * (Tg - Tuse) / delta(Tuse)
Tlow = Tg - 50
late_C = fraction(misfit(TC, al_si, ug_si, Tlow), TC)
late_use = fraction(misfit(Tuse, al_si, ug_si, Tlow), Tuse)

print(f"Landau: a0={a0:.2e} J m/(C^2 K), T0={T0:.2f} K")
print(f"Landau: a11={a11:.2e} J m^5/C^4, a111={a111:.2e} J m^9/C^6")
print(f"Q11={Q11:.3f}, Q12={Q12:.3f} m^4/C^2")
print(f"s11={s11*1e12:.1f}, s12={s12*1e12:.1f} 1e-12/Pa; nu={nu:.4f}")
print(f"biaxial modulus M={M/1e9:.1f} GPa")
print(f"thickness={h*1e9:.0f} nm, film cell at growth={a_film*1e9:.3f} nm")
print(f"film expansion={alpha_f*1e6:.1f} 1e-6/K")
print(f"growth T={Tg:.1f} K, use T={Tuse:.1f} K, bulk T_C={TC:.2f} K")
print(f"P at T_C={P_bulk(TC)*100:.1f}, at use={P_bulk(Tuse)*100:.1f} uC/cm2")
print(f"Delta at T_C={delta(TC)*100:.3f} %, at use={delta(Tuse)*100:.3f} %")
print(f"misfit window at T_C={Q12*P_bulk(TC)**2*100:.3f} to "
      f"{(Q12*P_bulk(TC)**2+delta(TC)/2)*100:.3f} %")
print(f"residual misfit size={residual(h)*100:.4f} %; f0={f0:.4f}")
for name, (b_s, al) in substrates.items():
    raw, ug, uC, uU, fC, fU = data[name]
    print(f"{name}: cell={b_s*1e9:.3f} nm, alpha={al*1e6:.1f} 1e-6/K, "
          f"raw misfit={raw*100:.2f} %")
    print(f"  u(T_C)={uC*100:.4f} %, u(use)={uU*100:.4f} %, "
          f"f(T_C)={fC:.3f}, f(use)={fU:.3f}")
print(f"Si tension: onset={T_tension:.2f} K, first a fraction={f_tension:.0f}")
print(f"reversed misfit: onset={T_comp:.2f} K, first a fraction={f_comp:.0f}")
print(f"Delta ratio use/T_C={r:.3f}; thermal ratio={(Tg-Tuse)/(Tg-TC):.3f}")
print(f"memory ratio={memory:.3f}; matching growth T={T_match:.1f} K")
for t in (800.0, 1000.0):
    print(f"Si, growth {t:.0f} K: f(T_C)="
          f"{fraction(misfit(TC,al_si,ug_si,t),TC):.3f}, f(use)="
          f"{fraction(misfit(Tuse,al_si,ug_si,t),Tuse):.3f}, "
          f"freezing field={freezing_field(t)[0]/1e8:.3f} MV/cm")
for T in (700.0, 600.0, 500.0, 400.0):
    print(f"Si equilibrium f at {T:.0f} K="
          f"{fraction(misfit(T,al_si,ug_si),T):.3f}, window={window(T):.3f}")
print(f"series: {n} films, corr f with u(T_C)={corr_C:.3f}, "
      f"with raw misfit={corr_raw:.3f}")
print(f"Si freezing field={E_freeze/1e8:.3f} MV/cm, needed at {T_worst:.0f} K")
print(f"same with relaxed P={E_relaxed/1e8:.3f} MV/cm; P change="
      f"{(P_frozen/P_bulk(T_worst)-1)*100:.2f} %")
print(f"pinning field={Ec/1e8:.2f} MV/cm; bulk-P window at T_C={window(TC):.3f}, "
      f"at use={window(Tuse):.3f}")
print(f"Si pinned f(use) at bulk P: from f(T_C)={f_pin:.3f}, from all-a={f_pin_a:.3f}")
print(f"Si one a orientation: f(use)={f_one:.3f}")
print(f"period estimate: wall={wall_energy*1000:.0f} mJ/m2, factor={shape:.2f}")
print(f"low period estimate at T_C={D_C*1e9:.0f} nm, at use={D_use*1e9:.0f} nm")
print(f"high estimate of finite-period f error: T_C={df_C:.3f}, use={df_use:.3f}")
print(f"f(use) error per 1e-6/K expansion error={df_alpha:.3f}")
print(f"Si relaxation to {Tlow:.0f} K: f(T_C)={late_C:.3f}, f(use)={late_use:.3f}")
print("tests ok")
```

Output:

```
Landau: a0=3.80e+05 J m/(C^2 K), T0=752.15 K
Landau: a11=-7.30e+07 J m^5/C^4, a111=2.60e+08 J m^9/C^6
Q11=0.089, Q12=-0.026 m^4/C^2
s11=8.0, s12=-2.5 1e-12/Pa; nu=0.3125
biaxial modulus M=181.8 GPa
thickness=1000 nm, film cell at growth=0.398 nm
film expansion=12.0 1e-6/K
growth T=920.0 K, use T=298.0 K, bulk T_C=765.63 K
P at T_C=37.5, at use=75.7 uC/cm2
Delta at T_C=1.614 %, at use=6.592 %
misfit window at T_C=-0.365 to 0.442 %
residual misfit size=0.0107 %; f0=0.4522
MgO: cell=0.424 nm, alpha=14.0 1e-6/K, raw misfit=6.53 %
  u(T_C)=-0.0202 %, u(use)=-0.1137 %, f(T_C)=0.427, f(use)=0.418
SrTiO3: cell=0.393 nm, alpha=11.0 1e-6/K, raw misfit=-1.26 %
  u(T_C)=0.0048 %, u(use)=0.0516 %, f(T_C)=0.458, f(use)=0.468
buffered Si: cell=0.384 nm, alpha=4.0 1e-6/K, raw misfit=-3.52 %
  u(T_C)=0.1129 %, u(use)=0.4881 %, f(T_C)=0.592, f(use)=0.600
Si tension: onset=782.00 K, first a fraction=1
reversed misfit: onset=777.75 K, first a fraction=0
Delta ratio use/T_C=4.083; thermal ratio=4.029
memory ratio=0.987; matching growth T=917.3 K
Si, growth 800 K: f(T_C)=0.473, f(use)=0.571, freezing field=0.511 MV/cm
Si, growth 1000 K: f(T_C)=0.671, f(use)=0.620, freezing field=0.276 MV/cm
Si equilibrium f at 700 K=0.556, window=0.057
Si equilibrium f at 600 K=0.564, window=0.035
Si equilibrium f at 500 K=0.576, window=0.027
Si equilibrium f at 400 K=0.588, window=0.022
series: 3000 films, corr f with u(T_C)=0.969, with raw misfit=0.053
Si freezing field=0.080 MV/cm, needed at 620 K
same with relaxed P=0.075 MV/cm; P change=-0.57 %
pinning field=0.10 MV/cm; bulk-P window at T_C=0.158, at use=0.019
Si pinned f(use) at bulk P: from f(T_C)=0.592, from all-a=0.599
Si one a orientation: f(use)=0.411
period estimate: wall=50 mJ/m2, factor=0.05
low period estimate at T_C=145 nm, at use=36 nm
high estimate of finite-period f error: T_C=0.029, use=0.007
f(use) error per 1e-6/K expansion error=0.019
Si relaxation to 870 K: f(T_C)=0.542, f(use)=0.588
tests ok
```
